# Charge pumped per trap with incomplete capture and no emission

## Definitions and conventions

A transistor gate is driven by a periodic pulse. Each period has an **electron phase**, in which the silicon surface is inverted and supplies electrons, followed by a **hole phase**, in which it is accumulated and supplies holes. The transistor is n-channel: electrons come from source and drain, holes from the substrate.

A trap at the Si/SiO$_2$ interface, or slightly inside the oxide, has two states, empty and filled with one electron. Its mean occupation is $f$, with $0\le f\le 1$. The value at the start of the electron phase is $f_0$, and the value at its end is $f_1$. The elementary charge $q$ is positive, and the pumped charge $Q$ is given as a magnitude.

Two conditional probabilities describe capture:

- $a$ is the probability that a trap empty at the start of the electron phase is still empty at its end.
- $b$ is the probability that a trap filled at the start of the hole phase is still filled at its end.

The capture probabilities per phase are $A=1-a$ and $B=1-b$.

**Assumptions.**

1. Electrons alone can be captured in the electron phase, and holes alone in the hole phase.
2. The trap emits no carriers to either band.
3. Capture depends on the present state of the trap, not on its earlier history, and the pulse is the same in every period.
4. Mobile electrons return to source and drain before holes arrive, so that all recombination passes through traps.

## Theorem

Let $ab<1$. From any initial occupation the trap approaches one periodic state, in which the mean charge pumped per trap and period is

$$Q=qP,\qquad P=\frac{(1-a)(1-b)}{1-ab}.$$

The excluded case $ab=1$ means $a=b=1$. The trap then captures nothing, keeps its initial state and pumps no charge, while the fraction reads $0/0$.

## Lemma 1: capture in one phase

Let an empty trap capture an electron at the rate $r_n(t)$ during an electron phase of duration $t_n$, and let a filled trap capture a hole at the rate $r_p(t)$ during a hole phase of duration $t_p$. With time counted from the start of each phase,

$$a=\exp\left(-\int_0^{t_n}r_n\,dt\right),\qquad b=\exp\left(-\int_0^{t_p}r_p\,dt\right),$$

$$1-f_1=a(1-f_0),\qquad f_0'=bf_1,$$

where $f_0'$ is the occupation at the start of the next period.

**Proof.** In the electron phase the occupation can change only by electron capture, which needs an empty trap:

$$\frac{df}{dt}=r_n(t)(1-f).$$

The empty fraction $u=1-f$ obeys $du/dt=-df/dt=-r_n(t)u$. Its solution is $u(t_n)=u(0)\exp(-\int_0^{t_n}r_n\,dt)$. For a trap known to be empty at the start, $u(0)=1$, so the exponential is the probability $a$. For a general start, $u(0)=1-f_0$, which gives the first relation.

In the hole phase, capturing a hole means that the trapped electron recombines. Hence $df/dt=-r_p(t)f$, and the same integration gives $f_0'=bf_1$. $\square$

The pulse shape enters through the two integrals alone. The usual form of the rates is $r_n=\sigma_n v_n n$ and $r_p=\sigma_p v_p p$, with capture cross-sections $\sigma$, mean thermal speeds $v$ and carrier densities $n$ and $p$.

## Lemma 2: the periodic state

For $ab<1$ the occupation approaches

$$f_1=\frac{1-a}{1-ab},\qquad f_0=\frac{b(1-a)}{1-ab},$$

and its distance from this state shrinks by the factor $ab$ in each period.

**Proof.** Lemma 1 gives $f_1=1-a(1-f_0)=1-a+af_0$. Inserting this into $f_0'=bf_1$ yields the map over one period,

$$f_0'=b(1-a)+ab\,f_0.$$

A periodic state needs $f_0'=f_0$, so $(1-ab)f_0=b(1-a)$. Because $1-ab>0$, there is one solution, the stated $f_0$. Call it $f_0^*$. Subtracting $f_0^*=b(1-a)+abf_0^*$ from the map gives

$$f_0'-f_0^*=ab\,(f_0-f_0^*).$$

After $k$ periods the initial distance has been multiplied by $(ab)^k$, which tends to zero. For the other occupation, first form

$$1-f_0=\frac{1-ab-b+ab}{1-ab}=\frac{1-b}{1-ab}.$$

Then

$$f_1=1-a\,\frac{1-b}{1-ab}=\frac{1-ab-a+ab}{1-ab}=\frac{1-a}{1-ab}.\qquad\square$$

## Proof of the theorem

Without emission, a trap that captures an electron keeps it until the hole phase. It therefore captures at most one electron per period. For this it must be empty at the start of the electron phase, with probability $1-f_0$, and must then capture, with probability $1-a$. The mean number of captured electrons is

$$P=(1-f_0)(1-a)=\frac{(1-b)(1-a)}{1-ab}.$$

The mean number of captured holes is the probability of being filled after the electron phase times the hole-capture probability:

$$f_1(1-b)=\frac{(1-a)(1-b)}{1-ab}=P.$$

The two numbers agree, as they must if the trap is to return to the same mean occupation. One electron from source or drain and one hole from the substrate recombine at the trap. The charge passing through the source and drain terminals is $q$ per event, and the same charge passes through the substrate terminal. These are two readings of one transfer, so the charge is $q$ and not $2q$. Charging of the gate capacitance cancels over a full period. Hence $Q=qP$. $\square$

$P$ is a mean. In a given period a single trap captures at most one electron and at most one hole, and the two captures of one recombination event need not fall in the same period. In the example below, about 37 % of all periods contain only one of the two captures and about 8 % contain both, so the charges at the two terminals agree in the mean, not period by period.

## Remark 1: why the result is not the product $AB$

The product $AB$ would be correct if every trap began each period empty with probability $B$. The actual probability is $B/(1-ab)$, which is larger when $a,b>0$ and $B>0$. A trap that missed its electron in the last period, and so stayed empty, is still ready for the next electron phase.

Waiting times give the same result by a second road. Let $A,B>0$, and start from a period in which the trap captures an electron. The first chance of capturing a hole comes in the same period. If hole capture succeeds at the $M$-th hole phase, $M-1$ periods have passed. The next electron is then captured at the $N$-th following electron phase, $N$ periods later. The time between successive electron captures is thus $M+N-1$ periods.

Each attempt succeeds independently with a fixed probability. The mean number of attempts $m$ up to the first success with probability $B$ satisfies $m=1+(1-B)m$, since one attempt is made in any case and with probability $1-B$ the wait begins anew. This gives $m=1/B$. For electrons the mean is $1/A$. The mean number of events per period is the inverse of the mean waiting time:

$$\frac1P=\frac1A+\frac1B-1.$$

Over a common denominator the right side is $(A+B-AB)/(AB)$. Since

$$1-ab=1-(1-A)(1-B)=A+B-AB,$$

this is the theorem again. It also follows that

$$AB\le P\le \min(A,B).$$

The lower bound holds because $1-ab\le1$. For the upper one, write $P=A(1-b)/(1-ab)$ and note that $1-b\le1-ab$; exchanging the roles of $a$ and $b$ gives $P\le B$. The less probable capture limits the charge.

## Corollary: constant rates and frequency dependence

Let the rates be constant within their phases, and set $\alpha=r_nt_n$ and $\beta=r_pt_p$, both positive. Then $a=e^{-\alpha}$ and $b=e^{-\beta}$. Multiplying numerator and denominator by $e^{\alpha/2}$,

$$\frac1A=\frac1{1-e^{-\alpha}}=\frac{e^{\alpha/2}}{2\sinh(\alpha/2)}=\frac{\cosh(\alpha/2)+\sinh(\alpha/2)}{2\sinh(\alpha/2)}=\frac12\left[\coth\frac\alpha2+1\right].$$

The same holds for $1/B$ with $\beta$. In $1/A+1/B-1$ the two halves cancel the $-1$, and

$$P=\frac{2}{\coth(\alpha/2)+\coth(\beta/2)}.$$

**Long phases.** For $\alpha,\beta\gg1$, $a$ and $b$ are small. To first order $1/A\simeq1+a$ and $1/B\simeq1+b$, so $1/P\simeq1+a+b$ and $P\simeq1-a-b$. Each trap then pumps nearly one charge per period.

**One complete capture.** If $\alpha\gg1$ while $\beta$ is arbitrary, $a\to0$ and $P\to1-b$. The hole-capture rate then follows from $r_p=-\ln(1-P)/t_p$, provided that the traps counted are alike and their number is known.

**Short phases.** For small $x$, $\coth x\simeq1/x+x/3$, so that $\tfrac12\coth(\alpha/2)\simeq1/\alpha+\alpha/12$. Therefore

$$\frac1P\simeq\frac{\alpha+\beta}{\alpha\beta}+\frac{\alpha+\beta}{12},\qquad P\simeq\frac{\alpha\beta}{\alpha+\beta}\,\frac1{1+\alpha\beta/12}.$$

In leading order $P$ is first order in the phase durations, whereas the product $AB\simeq\alpha\beta$ is second order. At high frequency the memory of the trap carries most of the charge.

**Current.** At pulse frequency $F$ the current per trap is $I=qFP$. Keep the rates and the electron-phase fraction $D$ fixed, with $0<D<1$, so that $t_n=D/F$ and $t_p=(1-D)/F$. With $x=\alpha/2=r_nD/(2F)$ and $y=\beta/2=r_p(1-D)/(2F)$,

$$\frac{q}{I}=\frac1{FP}=\frac{\coth x+\coth y}{2F}=\frac{x\coth x}{r_nD}+\frac{y\coth y}{r_p(1-D)}.$$

The last step uses $1/(2F)=x/(r_nD)=y/[r_p(1-D)]$. For $x>0$,

$$\frac{d}{dx}(x\coth x)=\coth x-\frac{x}{\sinh^2x}=\frac{\sinh2x-2x}{2\sinh^2x}>0.$$

Raising $F$ lowers $x$ and $y$, hence lowers $q/I$ and raises the current. As $F\to\infty$, $x\coth x\to1$, and the current saturates at

$$I_\infty=q\left[\frac1{r_nD}+\frac1{r_p(1-D)}\right]^{-1}.$$

The charge per period falls meanwhile, because $\coth x$ and $\coth y$ grow as $x$ and $y$ shrink. A falling charge per period therefore does not imply a falling current. In a real transistor this limit can be approached only while the channel still has time to fill and empty within each phase; beyond that, the fixed rates and assumption 4 fail.

## Example: traps 0.9 nm inside the oxide

The parameters are round values, roughly typical of an n-channel Si/SiO$_2$ transistor: temperature 300 K, oxide thickness 5 nm, oxide field 1.5 MV/cm in both phases, with opposite signs, and body doping $10^{17}$ cm$^{-3}$. The frequency is 100 kHz with $D=0.30$, so $t_n=3.0$ µs and $t_p=7.0$ µs. There are 100 like traps under a gate of 1 µm$^2$.

The oxide field corresponds to a sheet density $\varepsilon_{\rm ox}F_{\rm ox}/q=3.233\times10^{12}$ cm$^{-2}$. In the electron phase, $1.038\times10^{12}$ cm$^{-2}$ of this is depletion charge, which leaves $2.195\times10^{12}$ cm$^{-2}$ electrons. In accumulation the whole amount is holes. Spread over an assumed layer of 3 nm, these give $n=7.32\times10^{18}$ and $p=1.078\times10^{19}$ cm$^{-3}$.

A trap at the interface is given the cross-section $10^{-16}$ cm$^2$ for both carriers. Inside the oxide this is multiplied by the tunnelling factor $\exp(-2\kappa z)$, where $z$ is the depth, $\kappa=\sqrt{2m\phi}/\hbar$, and $m=0.42$ electron masses. The barriers $\phi$ are 3.1 eV for electrons and 4.6 eV for holes. At 0.9 nm the factors are $2.693\times10^{-5}$ and $2.712\times10^{-6}$. With the thermal speeds $2.117\times10^7$ and $1.701\times10^7$ cm/s,

$$r_n=10^{-16}\times2.117\times10^7\times7.316\times10^{18}\times2.693\times10^{-5}=4.17\times10^5\ {\rm s}^{-1},$$

$$r_p=10^{-16}\times1.701\times10^7\times1.078\times10^{19}\times2.712\times10^{-6}=4.97\times10^4\ {\rm s}^{-1}.$$

Thus $\alpha=1.251$ and $\beta=0.348$, from which $a=0.2862$, $b=0.7061$ and $ab=0.2021$. The theorem gives

$$P=\frac{0.7138\times0.2939}{0.7979}=0.263.$$

The charge is $Q=4.21\times10^{-20}$ C per trap and period, and the current is 4.21 fA per trap or 0.421 pA for 100 traps. The plain product $AB=0.210$ is 20 % below $P$. With these tunnelling factors hole capture is the bottleneck: $P$ lies close to $B=0.294$. This ordering depends on the one-band form of $\kappa$ and on the equal masses (Remark 3). The occupation swings between 0.895 and 0.632, and the difference is again 0.263.

In a test with 20,000 simulated traps and random, exponentially distributed capture times, the mean number of events per period was $0.2631\pm0.0004$. A second test used smooth pulses, with rates $1.3\,r_n\sin^2(\pi t/t_n)$ and $2.1\,r_p\sin^4(\pi t/t_p)$. The mean values of $\sin^2$ and $\sin^4$ are $1/2$ and $3/8$, so the exponents become $0.65\alpha$ and $0.7875\beta$. Direct integration of the rate equations gave $P=0.2013$ and a decay factor of 0.3371 per period, in agreement with the theorem and with $ab$.

With $D$ and the rates held fixed, the frequency dependence is:

| $F$ (kHz) | $P$ | current per trap (fA) |
|---:|---:|---:|
| 1 | 1.000 | 0.160 |
| 10 | 0.969 | 1.553 |
| 100 | 0.263 | 4.213 |
| 1000 | 0.027 | 4.361 |

The limit $I_\infty$ is 4.363 fA. Between 100 kHz and 1 MHz the charge per period falls almost tenfold, while the current rises by 3.5 %.

## Remark 2: where the theorem fails

**Both carriers in one phase.** If holes are also captured during the electron phase, a trap can capture an electron, lose it to a hole and capture another in the same phase. The limit of one event per period is gone. With a hole-capture rate of $r_n/2$ added to the electron phase of the example, the full rate equation gives 0.541 electrons per period instead of 0.263.

**Emission.** With emission rates $e_n$ to the conduction band and $e_p$ of holes to the valence band, the hole phase obeys

$$\frac{df}{dt}=e_p(1-f)-(r_p+e_n)f.$$

An electron emitted to the conduction band is assumed to return to source and drain, so that it pumps no charge; the few that recombine in the substrate instead are neglected. In the electron phase, hole emission fills the trap without taking an electron from the channel. For non-degenerate carriers, and with the degeneracy factor of the trap level set to one, detailed balance gives $e_n=(r_n/n)N_c\exp(-E/k_BT)$, where $E$ is the depth of the level below the conduction band edge and $N_c$ the effective density of states. At a given oxide field, tunnelling slows emission and capture of the same carrier by the same factor; the change of this factor with the sign of the field, about 20 % in the example, is neglected.

For a level at $E=0.55$ eV, which the oxide field shifts by $\pm0.135$ eV between the phases, emission lowers $P$ by a relative $9\times10^{-7}$ at 300 K and $7\times10^{-5}$ at 398 K. The loss stays below 5 % for levels from 0.27 to 0.95 eV below the conduction band at 300 K, and from 0.33 to 0.93 eV at 398 K. These figures assume abrupt switching between the phases, a gap of 1.12 eV at both temperatures, and density-of-states masses of 1.08 and 0.81 electron masses for the conduction and valence bands. With the gap at 398 K lowered to about 1.10 eV the upper limit falls from 0.93 to 0.91 eV, and with a valence-band mass of 1.15 as well it falls to 0.89 eV.

## Remark 3: the model beside a real transistor

The assumed 100 traps per µm$^2$ correspond to $10^{10}$ cm$^{-2}$. In a real transistor, traps at the interface itself also contribute to the signal. In this model their capture rates are $1.55\times10^{10}$ and $1.83\times10^{10}$ s$^{-1}$, so $a$ and $b$ vanish for practical purposes and $P=1$. Their emission is faster by the same missing tunnelling factor, so emission during the pulse edges matters for those with levels towards either band edge, and the level ranges above do not carry over. The example describes the slower oxide traps. The example also assumes that all traps are alike, whereas oxide traps in a real device lie at different depths. At a depth of 0.8 nm $P$ is 0.754, and at 1.0 nm it is 0.069. The average over this range is 0.318, which is 21 % above the value at the centre. For a population one must average $P$, not $a$ and $b$.

Other neglected effects, each changed alone, move $P=0.263$ as follows:

- Lowering of the tunnel barriers by the oxide field gives 0.288.
- Raising the electrons by an estimated subband energy of 0.11 eV gives 0.271; the same estimate for the holes, 0.16 eV with a mass of 0.29, gives 0.310.
- Using the heavy mass, 0.92 electron masses, for electron motion normal to the surface gives 0.224.
- Fermi statistics in the mean speeds gives 0.276.
- Losing 0.1 µs of each phase to the pulse edges gives 0.258.

At 398 K, with cross-sections and carrier densities held fixed, the higher thermal speeds give 0.300. Capture by oxide traps can also be thermally activated. An assumed barrier of 0.2 eV, with the 300 K rates unchanged, multiplies both rates at 398 K by a further factor of 6.7, on top of the higher thermal speeds, and gives $P=0.93$. Depth and activation thus outweigh the corrections in the list. The uncertain inputs weigh as much. A hole mass in the oxide of 0.33 or 0.58 gives $P=0.59$ or $0.036$; both masses set to 0.30 or 0.50 give 0.92 or 0.088; a cross-section ten times larger or smaller gives 0.97 or 0.027; a layer of 2 or 4 nm gives 0.38 or 0.20. The hole energy lies near the middle of the oxide gap $E_g$, where the one-band $\kappa$ is doubtful: replacing $\phi$ by the two-band form $\phi(1-\phi/E_g)$ with $E_g=8.82$ eV and the same mass gives $\alpha=9.7$, $\beta=18$ and $P\approx1$. For a particular device not even the first digit of $P$ has predictive value.

The estimated tunnelling current of channel electrons through a defect-free oxide, $6\times10^{-26}$ A with the parameters above and between about $10^{-28}$ and $10^{-21}$ A for oxide masses from 0.50 to 0.30 or the two-band form, is negligible beside 0.42 pA. Leakage through oxide defects is not included and can be much larger. The field is 0.15 of a rough breakdown field of 10 MV/cm. The numerical output lists the remaining input and intermediate values.

## Values computed for the example and the checks

```
T 300 K; frequency 100 kHz; t_n 3.0 us; t_p 7.0 us
oxide 5.0 nm; field 1.5 MV/cm; trap depth 0.9 nm
doping 1.0e+17 cm^-3; n_i 1.0e+10 cm^-3; layer 3.0 nm
barriers: electron 3.1 eV, hole 4.6 eV; oxide mass 0.42 m_e
speed masses: electron 0.258 m_e, hole 0.40 m_e
interface cross-section 1.0e-16 cm^2
sheet charge/q: total 3.233e+12, depletion 1.038e+12 cm^-2
sheet density: electrons 2.195e+12, holes 3.233e+12 cm^-2
volume density: n 7.316e+18, p 1.078e+19 cm^-3
thermal speed: v_n 2.117e+07, v_p 1.701e+07 cm/s
WKB factor: electron 2.693e-05, hole 2.712e-06
interface trap (depth 0) rates: 1.55e+10, 1.83e+10 1/s
capture rates: r_n 4.1704e+05, r_p 4.9723e+04 1/s
exponents: r_n t_n 1.2511, r_p t_p 0.3481
non-capture: a 0.2862, b 0.7061, ab 0.2021
occupation: after electrons 0.8946, after holes 0.6316
P formula 0.2630; plain product (1-a)(1-b) 0.2098
P random simulation 0.2631 +- 0.0004
charge per trap and period 4.2130e-20 C
current per trap 4.213 fA; 100 traps 0.4213 pA
F 1 kHz: P 1.0000, current per trap 0.1602 fA
F 10 kHz: P 0.9692, current per trap 1.5528 fA
F 100 kHz: P 0.2630, current per trap 4.2130 fA
F 1000 kHz: P 0.0272, current per trap 4.3612 fA
high-frequency limit of current per trap 4.3628 fA
smooth pulses: P integrated 0.201295, formula 0.201295
smooth pulses: decay per period 0.337116, ab 0.337116
holes also in electron phase (rate r_n/2): P 0.5411
trap level 0.55 eV below E_c; shift by field +-0.135 eV
relative loss by emission: 300 K 8.8e-07, 398 K 7.3e-05
emission loss < 5 %, 300 K: level 0.265 to 0.955 eV below E_c
emission loss < 5 %, 398 K: level 0.324 to 0.931 eV below E_c
P at 398 K, fixed cross-sections 0.2996
0.2 eV capture barrier: rates x 6.72 at 398 K, P 0.9323
barrier tilt by field: P 0.2881
subband 0.110 eV, mean distance 1.46 nm: P 0.2713
normal mass 0.92 m_e: electron rate x 0.530, P 0.2240
degeneracy: speeds x 1.026 (n), 1.058 (p), P 0.2756
0.1 us lost from each phase to edges: P 0.2585
depth 0.8 nm: P 0.7540; depth 1.0 nm: P 0.0687
mean P over depths 0.8 to 1.0 nm: 0.3178
gate leakage estimate 6.1e-26 A for 1 um^2
field / rough breakdown field (10 MV/cm) 0.15
```
